# The Inverse-Field Window That Separates Two Close Quantum-Oscillation Frequencies: verification in Python

```python
"""
Result under test: two oscillations periodic in 1/B with frequencies F1 and F2
need, by the first-zero criterion, an inverse-field window W = 1/(F2-F1);
a sweep ending at B_top must then
reach down to B_low = 1/(1/B_top + W).
Symbols: x = 1/B, mass in electron masses, mu_q = quantum mobility,
gamma = Lorentzian half-width of a Landau level, kT = thermal energy.
The window formulae are compared with direct numerical transforms, and the
oscillation formula with an explicit sum over broadened Landau levels.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

F1, F2, B_top = 10.0, 12.0, 10.0
mass, mu_q, temperature = 0.07, 2.0, 1.5       # mu_q in m^2/Vs
dF, F_mid = F2 - F1, 0.5 * (F1 + F2)
W = 1 / dF
B_low = 1 / (1 / B_top + W)

# Fermi energies and densities through atomic units
B_au = const.physical_constants["atomic unit of mag. flux density"][0]
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0]
E1, E2 = [F / B_au / mass * hartree for F in (F1, F2)]
n1, n2 = [F / B_au / np.pi / bohr**2 * 1e-4 for F in (F1, F2)]
cyc = const.hbar / (mass * const.m_e)          # cyclotron energy in eV per T
gamma = cyc / (2 * mu_q)
kT = const.k * temperature / const.e

# Density from explicit counting of plane waves in a periodic square box
k_fermi = np.sqrt(2 * mass * const.m_e * E1 * const.e) / const.hbar
radius = 300.3
box = 2 * np.pi * radius / k_fermi
ints = np.arange(-301, 302)
count = np.sum(ints[:, None]**2 + ints[None, :]**2 < radius**2)
n_count = 2 * count / box**2 * 1e-4
assert abs(n_count / n1 - 1) < 2e-3            # finite box discretization


def transform(signal, x, freqs, taper=None):
    """Normalized Fourier amplitude over the window, trapezoidal rule."""
    weight = np.ones(len(x))
    weight[[0, -1]] = 0.5
    if taper is not None:
        weight = weight * taper
    freqs = np.atleast_1d(freqs)
    waves = np.exp(-2j * np.pi * freqs[:, None] * x[None, :])
    return np.abs(waves @ (weight * signal)) / weight.sum()


def two_peaks(signal, x):
    """Highest points below and above F_mid, and dip relative to lower one."""
    f = np.linspace(6, 16, 1001)
    s = transform(signal - signal.mean(), x, f)
    left = np.argmax(np.where(f < F_mid, s, -1))
    right = np.argmax(np.where(f > F_mid, s, -1))
    dip = s[left:right + 1].min() / min(s[left], s[right])
    return f[left], f[right], dip


# First zero of the window response, without and with a Hann taper
t = np.linspace(-W / 2, W / 2, 4001)
tone = np.exp(2j * np.pi * F2 * t)
assert transform(tone, t, F1)[0] < 1e-5
zero_scan = np.linspace(F1 + 0.05, F2 - 0.05, 80)
assert transform(tone, t, zero_scan).min() > 0.01
hann = np.cos(np.pi * t / W)**2
hann_leak = transform(tone, t, F1, hann)[0]
assert abs(hann_leak - 0.5) < 1e-3
t_long = 2 * t
tone_long = np.exp(2j * np.pi * F2 * t_long)
assert transform(tone_long, t_long, F1, hann)[0] < 1e-5
B_low_hann = 1 / (1 / B_top + 2 * W)

# Dependence of the dip on relative phase at the window centre
phase_ratios = []
for degrees in (0, 90, 180):
    delta = np.radians(degrees)
    pair = np.exp(2j * np.pi * F1 * t) + np.exp(1j * delta) * tone
    amp = transform(pair, t, [F1, F_mid])
    phase_ratios.append(amp[1] / amp[0])
    predicted = 4 / np.pi * abs(np.cos(delta / 2))
    assert abs(phase_ratios[-1] - predicted) < 1e-3


# Window at which undamped in-phase tones first split: curvature at midpoint vanishes
def midpoint_curvature(width):
    s = np.linspace(-width / 2, width / 2, 4001)
    pair = np.exp(2j * np.pi * F1 * s) + np.exp(2j * np.pi * F2 * s)
    a = transform(pair, s, [F_mid - 0.02, F_mid, F_mid + 0.02])
    return a[0] + a[2] - 2 * a[1]


W_phase = brentq(midpoint_curvature, 0.5, 0.9)
y = brentq(lambda v: (2 - v*v) * np.sin(v) - 2*v * np.cos(v), 1.5, 3.0)
assert abs(W_phase - 2 * y / (np.pi * dF)) < 2e-3
B_low_phase = 1 / (1 / B_top + W_phase)

# Half-power width of an exponentially damped oscillation
x_long = np.linspace(0, 20, 20001)
line = transform(np.exp(-np.pi * x_long / mu_q), x_long, [0, 0.5 / mu_q])
assert abs((line[1] / line[0])**2 - 0.5) < 1e-3


def level_sum(x, energy):
    """Thermally averaged density of states over its zero-field value."""
    u = np.linspace(-12, 12, 61)
    thermal = 1 / np.cosh(u / 2)**2
    thermal /= thermal.sum()
    spacing = cyc / x
    levels = (np.arange(120) + 0.5)[None, None, :] * spacing[:, None, None]
    gap = (energy + kT * u)[None, :, None] - levels
    dos = (gamma / np.pi / (gap**2 + gamma**2)).sum(axis=2)
    return spacing * (dos @ thermal)


def thermal_factor(B, k=1):
    X = 2 * np.pi**2 * k * kT / (cyc * B)
    return X / np.sinh(X)


def dingle(B):
    return np.exp(-np.pi / (mu_q * B))


x = np.linspace(1 / B_top, 1 / B_low, 801)
dos1, dos2 = level_sum(x, E1), level_sum(x, E2)
series = np.ones_like(x)
for k in range(1, 61):
    series += (2 * (-1)**k * dingle(1 / x)**k * thermal_factor(1 / x, k)
               * np.cos(2 * np.pi * k * F1 * x))
series_error = np.max(np.abs(series - dos1))
# The series includes tails of nonexistent levels below the band edge,
# and the truncated level sum omits tails of the highest levels
assert series_error < 0.02

# Complete level model: required window and doubled window
p1, p2, dip = two_peaks(dos1 + dos2, x)
assert abs(p1 - F1) < 0.5 / W and abs(p2 - F2) < 0.5 / W and dip < 0.9
x2 = np.linspace(1 / B_top, 1 / B_top + 2 * W, 801)
q1, q2, dip2 = two_peaks(level_sum(x2, E1) + level_sum(x2, E2), x2)
assert abs(q2 - q1 - dF) < abs(p2 - p1 - dF)

# Half the window: pure tones can show a false splitting
xh = np.linspace(1 / B_top, 1 / B_top + W / 2, 801)
h1, h2, dip_h = two_peaks(np.cos(2*np.pi*F1*xh) + np.cos(2*np.pi*F2*xh), xh)
assert h2 - h1 > 1.5 * dF

# Fixed total density; energies from the bottom of the lower subband
subband_gap = E2 - E1
spacing = cyc / x
a = np.pi * x / mu_q
r = np.exp(-a)


def filled(E):
    total = 0
    for e in (E, E - subband_gap):
        th = 2 * np.pi * e / spacing
        step = np.arctan2(r * np.sin(th), 1 + r * np.cos(th))
        total = total + e - spacing * step / np.pi
    return total


def closed_dos(E):
    return sum(np.sinh(a) / (np.cosh(a) + np.cos(2 * np.pi * e / spacing))
               for e in (E, E - subband_gap))


low, high = np.full_like(x, subband_gap), np.full_like(x, 3 * E2)
for _ in range(60):
    middle = 0.5 * (low + high)
    below = filled(middle) < E1 + E2
    low, high = np.where(below, middle, low), np.where(below, high, middle)
E_fermi = 0.5 * (low + high)
h = 1e-7
slope = (filled(E_fermi + h) - filled(E_fermi - h)) / (2 * h)
fixed_n = closed_dos(E_fermi)
assert np.max(np.abs(slope / fixed_n - 1)) < 1e-3
d1, d2, dip_n = two_peaks(fixed_n, x)
shift = np.max(np.abs(E_fermi - E2))


def sum_component(signal):
    s = transform(signal - signal.mean(), x, [F1, F2, F1 + F2])
    return s[2] / max(s[0], s[1])


# Detection limit and other neglected effects
RD, RT = dingle(B_low), thermal_factor(B_low)
B_seen = brentq(lambda B: 2 * dingle(B) * thermal_factor(B) - 0.01, 0.1, 5)
assert B_seen < B_low
g_enhanced = 5.0
spin_factor = abs(np.cos(np.pi * g_enhanced * mass / 2))
harmonic = dingle(B_top) * thermal_factor(B_top, 2) / thermal_factor(B_top)

print(f"Frequencies F1, F2: {F1:.1f}, {F2:.1f} T")
print(f"Top field: {B_top:.1f} T")
print(f"Required inverse-field window: {W:.3f} 1/T")
print(f"Required lowest field: {B_low:.3f} T")
print(f"Cycles in window, F1 and F2: {F1*W:.1f}, {F2*W:.1f}")
print(f"Lowest field if top field were 30 T: {1/(1/30+W):.3f} T")
print(f"Field period of F2 at lowest field: {B_low**2/F2:.3f} T")
print("Midpoint/tone-frequency amplitude at phases 0, 90, 180 deg: "
      + ", ".join(f"{v:.3f}" for v in phase_ratios))
print(f"Window to split undamped in-phase tones: {W_phase:.3f} 1/T")
print(f"Lowest field for undamped in-phase tones: {B_low_phase:.3f} T")
print(f"Hann leakage at the basic window: {hann_leak:.3f}")
print(f"Hann first-zero window: {2*W:.3f} 1/T")
print(f"Lowest field with Hann taper: {B_low_hann:.3f} T")
print(f"Effective mass (rough): {mass:.3f} electron masses")
print(f"Quantum mobility (rough): {mu_q*1e4:.0f} cm2/Vs")
print(f"Temperature: {temperature:.2f} K")
print(f"Fermi energies above subband edges: {E1:.5f}, {E2:.5f} eV")
print(f"Subband gap: {subband_gap:.5f} eV")
print(f"Subband densities: {n1:.3e}, {n2:.3e} cm^-2")
print(f"Density of F1 subband by counting: {n_count:.3e} cm^-2")
print(f"Fermi wavevector of F1 subband: {k_fermi*1e-9:.4f} 1/nm")
print(f"Level half-width: {gamma:.6f} eV; kT: {kT:.6f} eV")
print(f"Cyclotron energy at top field: {cyc*B_top:.5f} eV")
print(f"Cyclotron energy at lowest field: {cyc*B_low:.5f} eV")
print(f"Minimum quantum mobility for line width: {1e4/dF:.0f} cm2/Vs")
print(f"Damped line full width (power): {1/mu_q:.3f} T")
print(f"Dingle factor at top and lowest field: {dingle(B_top):.3f}, {RD:.3f}")
print(f"Thermal factor at lowest field: {RT:.3f}")
print(f"Relative oscillation amplitude there: {2*RD*RT:.3f}")
print(f"Field where amplitude falls to 0.01: {B_seen:.3f} T")
print(f"Largest series minus level-sum error: {series_error:.4f}")
print(f"Level model, basic window, peaks: {p1:.2f}, {p2:.2f} T")
print(f"Level model, basic window, dip/lower peak: {dip:.3f}")
print(f"Level model, doubled window, peaks: {q1:.2f}, {q2:.2f} T")
print(f"Level model, doubled window, dip/lower peak: {dip2:.3f}")
print(f"Pure tones, half window, peaks: {h1:.2f}, {h2:.2f} T")
print(f"Pure tones, half window, dip/lower peak: {dip_h:.3f}")
print(f"F/B at top field, F1 and F2: {F1/B_top:.2f}, {F2/B_top:.2f}")
print(f"Second/first harmonic at top field: {harmonic:.3f}")
print(f"Fixed density: largest Fermi-level shift: {shift:.5f} eV")
print(f"Fixed density: highest points each side of {F_mid:.0f} T: "
      f"{d1:.2f}, {d2:.2f} T")
print(f"Fixed density: dip/lower point: {dip_n:.3f}")
print(f"Amplitude at F1+F2 over larger of F1, F2, fixed Fermi level: "
      f"{sum_component(dos1 + dos2):.3f}")
print(f"Same ratio at fixed density, without thermal smearing: {sum_component(fixed_n):.3f}")
print(f"Enhanced g factor (rough): {g_enhanced:.1f}")
print(f"Spin factor of first harmonic: {spin_factor:.3f}")
print(f"Intersubband difference frequency: {dF:.1f} T")
print(f"Its rough size over main term at lowest field: {RD/RT:.3f}")
print("every check passed")
```

Output:

```
Frequencies F1, F2: 10.0, 12.0 T
Top field: 10.0 T
Required inverse-field window: 0.500 1/T
Required lowest field: 1.667 T
Cycles in window, F1 and F2: 5.0, 6.0
Lowest field if top field were 30 T: 1.875 T
Field period of F2 at lowest field: 0.231 T
Midpoint/tone-frequency amplitude at phases 0, 90, 180 deg: 1.273, 0.900, 0.000
Window to split undamped in-phase tones: 0.663 1/T
Lowest field for undamped in-phase tones: 1.311 T
Hann leakage at the basic window: 0.500
Hann first-zero window: 1.000 1/T
Lowest field with Hann taper: 0.909 T
Effective mass (rough): 0.070 electron masses
Quantum mobility (rough): 20000 cm2/Vs
Temperature: 1.50 K
Fermi energies above subband edges: 0.01654, 0.01985 eV
Subband gap: 0.00331 eV
Subband densities: 4.836e+11, 5.803e+11 cm^-2
Density of F1 subband by counting: 4.836e+11 cm^-2
Fermi wavevector of F1 subband: 0.1743 1/nm
Level half-width: 0.000413 eV; kT: 0.000129 eV
Cyclotron energy at top field: 0.01654 eV
Cyclotron energy at lowest field: 0.00276 eV
Minimum quantum mobility for line width: 5000 cm2/Vs
Damped line full width (power): 0.500 T
Dingle factor at top and lowest field: 0.855, 0.390
Thermal factor at lowest field: 0.870
Relative oscillation amplitude there: 0.678
Field where amplitude falls to 0.01: 0.428 T
Largest series minus level-sum error: 0.0084
Level model, basic window, peaks: 9.77, 12.39 T
Level model, basic window, dip/lower peak: 0.524
Level model, doubled window, peaks: 9.92, 12.14 T
Level model, doubled window, dip/lower peak: 0.268
Pure tones, half window, peaks: 8.26, 13.73 T
Pure tones, half window, dip/lower peak: 0.474
F/B at top field, F1 and F2: 1.00, 1.20
Second/first harmonic at top field: 0.845
Fixed density: largest Fermi-level shift: 0.00429 eV
Fixed density: highest points each side of 11 T: 9.31, 11.66 T
Fixed density: dip/lower point: 0.558
Amplitude at F1+F2 over larger of F1, F2, fixed Fermi level: 0.314
Same ratio at fixed density, without thermal smearing: 1.456
Enhanced g factor (rough): 5.0
Spin factor of first harmonic: 0.853
Intersubband difference frequency: 2.0 T
Its rough size over main term at lowest field: 0.448
every check passed
```
